# Why a rotor chain conducts heat normally despite conserving angular momentum: a program that tests the result

```python
"""Why a rotor chain conducts heat normally although it conserves momentum.
Result under test: 2*pi phase slips remove the elastic restoring force of a
rotor chain, so it has no sound, and its Green-Kubo conductivity converges.
A control chain with an added r**4 tether keeps sound and a slow current tail.
H = sum p_j^2/2 + V(r_j), r_j = q_(j+1)-q_j; rotor V = 1-cos r.
The control is V = 1+cos r + b*r^4/4, a double-well bond of unbounded energy.
Its tether holds r around the top of the cosine barrier, so the control is a
different anharmonic chain, not a rotor chain with only its slips removed.
Units: inertia I = coupling K = k_B = lattice spacing = 1; time sqrt(I/K).
T temperature, beta = 1/T, kappa conductivity, c sound speed, k wave number.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.signal import fftconvolve
from scipy.special import iv

T = 0.8
beta = 1.0 / T
TETHER = 1.0
H_STEP = 0.125
STEPS = 1200
CURRENT_EVERY = 2
MODE_EVERY = 8
N_MODES = 40
SHORT, LONG = 16, 256
rng = np.random.default_rng(20)


def v_rotor(r):
    return 1.0 - np.cos(r)


def f_rotor(r):
    return np.sin(r)


def v_tether(r):
    r2 = r * r
    return 1.0 + np.cos(r) + 0.25 * TETHER * r2 * r2


def f_tether(r):
    return TETHER * r * r * r - np.sin(r)


def average(func, weight, lo, hi):
    top = quad(lambda r: func(r) * weight(r), lo, hi, epsabs=1e-12, limit=200)[0]
    return top / quad(weight, lo, hi, epsabs=1e-12, limit=200)[0]


print("temperature [K/kB]:", T)
print("tether coefficient b in b*r^4/4 [K]:", TETHER)
print("time step, run length [sqrt(I/K)]:", H_STEP, H_STEP * STEPS)

# Local energy balance: differentiate the energy density along the motion.
r8, p8 = rng.normal(size=8), rng.normal(size=8)
f8 = f_tether(r8)
rdot, pdot = np.roll(p8, -1) - p8, f8 - np.roll(f8, 1)


def density(s):
    return 0.5 * (p8 + s * pdot) ** 2 + v_tether(r8 + s * rdot)


numeric = (density(1e-5) - density(-1e-5)) / 2e-5
assert np.allclose(numeric, np.roll(p8, -1) * f8 - p8 * np.roll(f8, 1), atol=1e-7)

# Mean bond force: an asymmetric periodic bond and a loaded unbounded bond.
periodic_force = average(
    lambda r: np.sin(r) + 0.6 * np.cos(2 * r),
    lambda r: np.exp(-beta * (1 - np.cos(r) + 0.3 * np.sin(2 * r))), -np.pi, np.pi)
load = 0.3
loaded_force = average(f_tether, lambda r: np.exp(-beta * (v_tether(r) + load * r)), -8, 8)
assert abs(periodic_force) < 1e-9 and abs(loaded_force + load) < 1e-7
print("mean force, asymmetric periodic bond [K]: %.1e" % abs(periodic_force))
print("mean force, tethered bond at pressure %.1f [K]: %.4f" % (load, loaded_force))

# Twist stiffness from the free energy of n bonds with fixed total stretch.
grid_n = 128
phi = 2 * np.pi * np.arange(grid_n) / grid_n
transfer = np.exp(beta * np.cos(phi[:, None] - phi[None, :])) / grid_n
orders = np.arange(1, 15)
for n in (4, 8, 16):
    row = np.linalg.matrix_power(transfer, n)[0]
    curvature = 2 * (np.log(row[1]) - np.log(row[0])) / phi[1] ** 2
    direct = -n * T * curvature
    powers = iv(orders, beta) ** n
    formula = n * T * 2 * np.sum(orders**2 * powers) / (iv(0, beta)**n + 2 * powers.sum())
    assert abs(direct / formula - 1) < 2e-3
    print("rotor twist stiffness, %2d bonds [K]: %.3e" % (n, direct))
leading = 2 * 16 * T * (iv(1, beta) / iv(0, beta)) ** 16
assert abs(direct / leading - 1) < 5e-3


def tether_weight(r):
    return np.exp(-beta * v_tether(r))


r2_mean = average(lambda r: r * r, tether_weight, -8, 8)
c_theory = np.sqrt(T / r2_mean)
dr = 0.02
line = dr * np.arange(-300, 301)
dist = tether_weight(line)
dist /= dist.sum()
for _ in range(6):
    dist = fftconvolve(dist, dist)
mid = len(dist) // 2
gap = 25
curv = (np.log(dist[mid + gap]) + np.log(dist[mid - gap]) - 2 * np.log(dist[mid])) / (gap * dr)**2
stiff_tether = -64 * T * curv
# The remaining difference is the 1/n correction of a finite chain.
assert abs(stiff_tether / c_theory**2 - 1) < 0.03
print("tethered twist stiffness, 64 bonds [K]: %.4f" % stiff_tether)
print("tethered mean square stretch [rad^2]: %.4f" % r2_mean)
print("tethered stiffness T/<r^2> [K]: %.4f" % c_theory**2)

# The control must be far from harmonic, where the linear share would be 1.
linear_share = c_theory**2 * T / average(lambda r: f_tether(r)**2, tether_weight, -8, 8)
assert linear_share < 0.7
print("linear share of tethered force variance: %.3f" % linear_share)

# Tails of products of two independent diffusing fields, by matrix exponentials.
size, d1, d2 = 300, 1.0, 0.5
eye = np.eye(size)
lap = np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye
grad = 0.5 * (np.roll(eye, -1, 0) - np.roll(eye, 1, 0))
for time in (50.0, 200.0):
    g1, g2 = expm(d1 * time * lap), expm(d2 * time * lap)
    plain = np.sum(g1 * g2) / size
    sloped = np.sum(g1 * (grad @ g2 @ grad.T)) / size
    spread = (d1 + d2) * time
    assert abs(plain * np.sqrt(4 * np.pi * spread) - 1) < 0.02
    assert abs(sloped * 4 * np.sqrt(np.pi) * spread**1.5 - 1) < 0.04
    print("pair tails at time %3.0f, plain and gradient: %.3e %.3e" % (time, plain, sloped))


def simulate(force, potential, limit, n, rings, modes=False, slips=False):
    """Velocity Verlet for independent rings started in canonical equilibrium."""
    edges = np.linspace(-limit, limit, 8001)
    centres = 0.5 * (edges[1:] + edges[:-1])
    cdf = np.concatenate(([0.0], np.cumsum(np.exp(-beta * potential(centres)))))
    r = np.interp(rng.random((n, rings)), cdf / cdf[-1], edges)
    p = np.sqrt(T) * rng.normal(size=(n, rings))
    p -= p.mean(axis=0)
    f = force(r)
    acc = f - np.roll(f, 1, axis=0)
    e_start = np.mean(0.5 * p * p + potential(r))
    heat, torque, waves = [], [], []
    crossings = 0
    cell = np.floor((r + np.pi) / (2 * np.pi))
    angles = 2 * np.pi * np.outer(np.arange(1, N_MODES + 1), np.arange(n)) / n
    cosines, sines = np.cos(angles) / np.sqrt(n), np.sin(angles) / np.sqrt(n)
    for step in range(STEPS):
        if step % CURRENT_EVERY == 0:
            heat.append(-np.sum(p * np.roll(f, 1, axis=0), axis=0))
            torque.append(-np.sum(f, axis=0))
        if modes and step % MODE_EVERY == 0:
            fields = (p, np.roll(r, 1, axis=0), 0.5 * p * p + potential(r))
            waves.append([(cosines @ x - 1j * (sines @ x)).astype(np.complex64)
                          for x in fields])
        p += 0.5 * H_STEP * acc
        r += H_STEP * (np.roll(p, -1, axis=0) - p)
        f = force(r)
        acc = f - np.roll(f, 1, axis=0)
        p += 0.5 * H_STEP * acc
        if slips:
            new_cell = np.floor((r + np.pi) / (2 * np.pi))
            crossings += np.sum(np.abs(new_cell - cell))
            cell = new_cell
    drift = np.mean(0.5 * p * p + potential(r)) / e_start - 1
    assert abs(drift) < 0.02
    return {"heat": np.array(heat), "torque": np.array(torque),
            "waves": np.array(waves) if modes else None, "n": n, "drift": drift,
            "slip": crossings / (n * rings * STEPS * H_STEP)}


DT = H_STEP * CURRENT_EVERY


def running_integral(current, n, max_time=40):
    """Time integral of the current correlation per site, for each ring."""
    count = len(current)
    lags = int(max_time / DT) + 1
    corr = np.array([np.mean(current[:count - s] * current[s:], axis=0)
                     for s in range(lags)]) / n
    total = np.zeros_like(corr)
    total[1:] = np.cumsum(0.5 * DT * (corr[1:] + corr[:-1]), axis=0)
    return total


def at(total, time):
    row = total[int(round(time / DT))]
    return row.mean(), row.std(ddof=1) / np.sqrt(len(row))


rotor_short = simulate(f_rotor, v_rotor, np.pi, SHORT, 1600, slips=True)
rotor_long = simulate(f_rotor, v_rotor, np.pi, LONG, 400, modes=True)
tether_short = simulate(f_tether, v_tether, 6.0, SHORT, 1600)
tether_long = simulate(f_tether, v_tether, 6.0, LONG, 560, modes=True)
runs = {"rotor 16": rotor_short, "rotor 256": rotor_long,
        "tether 16": tether_short, "tether 256": tether_long}
print("largest relative energy drift: %.1e" % max(abs(x["drift"]) for x in runs.values()))


def slip_rate(temp):
    b = 1 / temp
    return np.sqrt(temp / np.pi) * np.exp(-b) / (np.pi * iv(0, b))


assert abs(rotor_short["slip"] / slip_rate(T) - 1) < 0.03
print("crossings of r=pi per bond, counted [sqrt(K/I)]: %.5f" % rotor_short["slip"])
for temp in (T, 0.4, 0.2, 0.1):
    print("crossing rate formula at T=%.1f [sqrt(K/I)]: %.3e" % (temp, slip_rate(temp)))

kappa = {}
for name, run in runs.items():
    kappa[name] = running_integral(run["heat"], run["n"]) / T**2
    values = [at(kappa[name], t) for t in (10, 20, 40)]
    print("kappa %s at times 10,20,40: " % name
          + ", ".join("%.3f+-%.3f" % v for v in values))
k_rotor = at(kappa["rotor 256"], 40)[0]
rotor_growth = k_rotor / at(kappa["rotor 16"], 40)[0]
tether_growth = at(kappa["tether 256"], 40)[0] / at(kappa["tether 16"], 40)[0]
print("kappa ratio 256/16 sites, rotor and tether: %.3f %.3f" % (rotor_growth, tether_growth))
# Tolerances cover several standard errors of the sampled integrals.
assert abs(at(kappa["rotor 256"], 20)[0] / k_rotor - 1) < 0.2
assert abs(rotor_growth - 1) < 0.25
assert tether_growth > 1.2


def wave_corr(a, b, lag):
    """Average of a(t+lag) times conjugate b(t), for each wave number."""
    return np.mean(a[lag:] * np.conj(b[:len(b) - lag]), axis=(0, 2))


# Rotor diffusivities: decay of density waves against total-current integrals,
# both taken over the same window of times.
chosen = np.array([4, 5, 6])
k2 = (2 * np.pi * chosen / LONG) ** 2
EARLY, LATE = 5, 25


def wave_diffusivity(field):
    part = field[:, chosen - 1]
    early = wave_corr(part, part, EARLY).real
    late = wave_corr(part, part, LATE).real
    assert np.all(late > 0)
    return np.sum(np.log(early / late)) / ((LATE - EARLY) * k2.sum())


def window_mean(total):
    return total[int(EARLY / DT):int(LATE / DT) + 1].mean()


p_wave, e_wave = rotor_long["waves"][:, 0], rotor_long["waves"][:, 2]
dp_wave, de_wave = wave_diffusivity(p_wave), wave_diffusivity(e_wave)
dp_total = window_mean(running_integral(rotor_long["torque"], LONG) / T)


def rotor_weight(r):
    return np.exp(-beta * v_rotor(r))


v1 = average(v_rotor, rotor_weight, -np.pi, np.pi)
v2 = average(lambda r: v_rotor(r)**2, rotor_weight, -np.pi, np.pi)
heat_capacity = 0.5 + beta**2 * (v2 - v1**2)
de_total = window_mean(kappa["rotor 256"]) / heat_capacity
print("rotor heat capacity per site [kB]: %.4f" % heat_capacity)
print("time window for diffusivities [sqrt(I/K)]:", EARLY, LATE)
print("rotor momentum diffusivity, wave and current: %.3f %.3f" % (dp_wave, dp_total))
print("rotor energy diffusivity, wave and current: %.3f %.3f" % (de_wave, de_total))
# Finite wavelength and sampling noise both enter these comparisons.
assert abs(dp_wave / dp_total - 1) < 0.3
assert abs(de_wave / de_total - 1) < 0.3

# Tethered chain: sound speed from the half period of a momentum wave.
pt, st = tether_long["waves"][:, 0], tether_long["waves"][:, 1]
sixth = pt[:, 5:6]
signal = np.array([wave_corr(sixth, sixth, lag)[0].real for lag in range(61)])
signal /= signal[0]
change = np.where(signal[:-1] * signal[1:] < 0)[0][:2]
zeros = change + signal[change] / (signal[change] - signal[change + 1])
c_measured = np.pi / (zeros[1] - zeros[0]) / (2 * np.pi * 6 / LONG)
print("tether sound speed, theory and waves: %.4f %.4f" % (c_theory, c_measured))
assert abs(c_measured / c_theory - 1) < 0.08
rotor_sixth = p_wave[:, 5:6]
rotor_signal = [wave_corr(rotor_sixth, rotor_sixth, lag)[0].real for lag in (0, 22)]
print("momentum wave 6 at time 22, rotor and tether: %.3f %.3f"
      % (rotor_signal[1] / rotor_signal[0], signal[22]))
assert rotor_signal[1] > 0 and signal[22] < 0

# Is the slow heat-current tail carried by pairs of sound waves?
pair_tail = []
for lag in range(12, 29, 2):
    pairs = (np.conj(wave_corr(pt, pt, lag)) * wave_corr(st, st, lag)
             + np.conj(wave_corr(pt, st, lag)) * wave_corr(st, pt, lag))
    pair_tail.append(c_theory**4 * 2 * pairs.real.sum() / LONG)
pair_tail = np.array(pair_tail)
pair_area = np.sum(pair_tail[1:] + pair_tail[:-1]) / T**2


def tail_area(name):
    part = kappa[name][int(28 / DT)] - kappa[name][int(12 / DT)]
    return part.mean(), part.std(ddof=1) / np.sqrt(len(part))


print("kappa gained from time 12 to 28, tether: %.3f+-%.3f" % tail_area("tether 256"))
print("same gain predicted from sound pairs: %.3f" % pair_area)
print("same gain, rotor: %.3f+-%.3f" % tail_area("rotor 256"))
# Pair factorization is an approximation, so agreement is asked only in size.
assert 0.6 < tail_area("tether 256")[0] / pair_area < 1.5
assert abs(tail_area("rotor 256")[0]) < 0.5 * tail_area("tether 256")[0]

print("finished without a failed check")
```

Printed output:

```
temperature [K/kB]: 0.8
tether coefficient b in b*r^4/4 [K]: 1.0
time step, run length [sqrt(I/K)]: 0.125 150.0
mean force, asymmetric periodic bond [K]: 1.4e-17
mean force, tethered bond at pressure 0.3 [K]: -0.3000
rotor twist stiffness,  4 bonds [K]: 4.429e-01
rotor twist stiffness,  8 bonds [K]: 7.639e-02
rotor twist stiffness, 16 bonds [K]: 9.337e-04
tethered twist stiffness, 64 bonds [K]: 0.8961
tethered mean square stretch [rad^2]: 0.8849
tethered stiffness T/<r^2> [K]: 0.9040
linear share of tethered force variance: 0.443
pair tails at time  50, plain and gradient: 3.260e-02 2.166e-04
pair tails at time 200, plain and gradient: 1.629e-02 2.713e-05
largest relative energy drift: 8.6e-05
crossings of r=pi per bond, counted [sqrt(K/I)]: 0.03226
crossing rate formula at T=0.8 [sqrt(K/I)]: 3.217e-02
crossing rate formula at T=0.4 [sqrt(K/I)]: 2.834e-03
crossing rate formula at T=0.2 [sqrt(K/I)]: 1.987e-05
crossing rate formula at T=0.1 [sqrt(K/I)]: 9.157e-10
kappa rotor 16 at times 10,20,40: 0.769+-0.011, 0.954+-0.018, 1.061+-0.030
kappa rotor 256 at times 10,20,40: 0.828+-0.020, 0.996+-0.035, 1.073+-0.058
kappa tether 16 at times 10,20,40: 2.608+-0.074, 3.423+-0.118, 3.974+-0.184
kappa tether 256 at times 10,20,40: 3.205+-0.083, 4.316+-0.148, 5.466+-0.261
kappa ratio 256/16 sites, rotor and tether: 1.011 1.375
rotor heat capacity per site [kB]: 0.9669
time window for diffusivities [sqrt(I/K)]: 5 25
rotor momentum diffusivity, wave and current: 0.774 0.889
rotor energy diffusivity, wave and current: 0.927 0.932
tether sound speed, theory and waves: 0.9508 0.9729
momentum wave 6 at time 22, rotor and tether: 0.686 -0.820
kappa gained from time 12 to 28, tether: 1.371+-0.112
same gain predicted from sound pairs: 1.015
same gain, rotor: 0.162+-0.027
finished without a failed check
```
